**One current threshold for two equally spin-split superconductors**

The program tests the threshold rule eV = Δ1 + Δ2 + σ(h2 − h1), where Δ1 and Δ2 are the gaps, h1 and h2 the Zeeman energies, σ = ±1 the conserved spin and V the bias. It asserts the excitation energies and the weights for tilted spin axes by diagonalizing a 16-state many-body model. It asserts the positions and heights of the current jumps by quadrature of the tunnelling integral, for parallel, one-sided and antiparallel splittings. It also asserts that the zero-temperature current for equal splittings does not depend on h at the sampled biases, and that at 0.3 K and a bias of 300 µeV the splitting raises the subgap current by the factor cosh(h/kT). For gaps of 320 and 280 µeV and Zeeman energies of magnitude 57.88 µeV, the value for 1 T, the output shows one jump of 470.2 nA at 600 µeV for parallel splittings, and two jumps of 235.1 nA at 484.23 and 715.77 µeV for antiparallel ones. Orbital depairing lowers the threshold to 565.0 µeV, and the spectra computed with it give one main conductance peak for parallel splittings. Spin-orbit scattering of 10 µeV raises the current at a bias of 507.1 µeV from 0.48 to 13.23 nA, an increase of 2.7% of the ideal jump.

## Numerical check

```python
# RESULT UNDER TEST: two superconductors with equal parallel spin splittings
# and spin-conserving tunnelling have ONE current threshold, eV = gap1 + gap2.
# For collinear splittings, eV = gap1 + gap2 + s*(h2 - h1), s = +1, -1.
# Symbols: gap1, gap2 = superconducting gaps; h1, h2 = Zeeman energies, so that
# an electron of spin s has energy s*h; eV = bias energy, raising electrode 1;
# kT = thermal energy; R = normal-state resistance.
# Energies are in micro-eV and R in kilo-ohm, so currents are in nA.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks
from scipy.special import expit

MICRO_EV = const.e * 1e-6
gap1, gap2 = 320.0, 280.0
field_T, temp_K, R = 1.0, 0.3, 1.0
h = const.physical_constants["Bohr magneton"][0] * field_T / MICRO_EV
kT = const.k * temp_K / MICRO_EV
gap_sum = gap1 + gap2
assert h < min(gap1, gap2) / np.sqrt(2)

# ---------- many-body check: one pair of levels in each electrode ----------
def annihilators(count):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = []
    for mode in range(count):
        matrix = np.eye(1)
        for place in range(count):
            factor = (parity if place < mode else
                      lower if place == mode else np.eye(2))
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result

a_up, a_dn, b_up, b_dn = annihilators(4)
xi1, xi2 = 150.0, -90.0
E1, E2 = np.hypot(xi1, gap1), np.hypot(xi2, gap2)

def electrode(up, dn, xi, gap, zeeman, angle):
    pair = up.T @ dn.T
    spin_z = up.T @ up - dn.T @ dn
    spin_x = up.T @ dn + dn.T @ up
    return (xi * (up.T @ up + dn.T @ dn) + gap * (pair + pair.T)
            + zeeman * (np.cos(angle) * spin_z + np.sin(angle) * spin_x))

def solve_pair(angle):
    H = (electrode(a_up, a_dn, xi1, gap1, h, 0.0)
         + electrode(b_up, b_dn, xi2, gap2, h, angle))
    levels, states = np.linalg.eigh(H)
    return H, levels, states

def tunnel_weights(angle):
    _, levels, states = solve_pair(angle)
    transfer = b_up.T @ a_up + b_dn.T @ a_dn
    weight = (states.T @ transfer @ states[:, 0])**2
    cost = levels - levels[0]
    return [weight[abs(cost - E1 - E2 - shift) < 1e-6].sum() / weight.sum()
            for shift in (-2 * h, 0.0, 2 * h)]

for degrees in (0, 10, 60, 180):
    t = np.radians(degrees)
    side = np.sin(t / 2)**2 / 2
    assert np.allclose(tunnel_weights(t), [side, np.cos(t / 2)**2, side],
                       atol=1e-9)

H, levels, states = solve_pair(0.0)
def excitation_cost(operator):
    vector = operator @ states[:, 0]
    vector = vector / np.linalg.norm(vector)
    energy = vector @ H @ vector
    assert np.linalg.norm(H @ vector - energy * vector) < 1e-8
    return energy - levels[0]
remove_up = excitation_cost(a_up)
add_up = excitation_cost(b_up.T)
assert abs(remove_up - (E1 - h)) < 1e-8
assert abs(add_up - (E2 + h)) < 1e-8

# ---------- tunnel current by quadrature of its definition ----------
nodes, node_weights = np.polynomial.legendre.leggauss(80)
phi = nodes * np.pi / 2
phi_weights = node_weights * np.pi / 2

def bcs_dos(E, gap):
    size = np.abs(E)
    out = np.zeros_like(size)
    m = size > gap
    out[m] = size[m] / np.sqrt((size[m] - gap) * (size[m] + gap))
    return out

def current(eV, g1, g2, h1, h2, thermal=0.0):
    low, high = -40 * thermal, eV + 40 * thermal
    total = 0.0
    for s in (1, -1):
        edges = [eV + s*h1 - g1, eV + s*h1 + g1, s*h2 - g2, s*h2 + g2]
        cuts = sorted([low, high] + [x for x in edges if low < x < high])
        for left, right in zip(cuts[:-1], cuts[1:]):
            if right - left < 1e-9:
                continue
            half = (right - left) / 2
            # the sine map removes inverse-square-root end singularities
            E = (left + right) / 2 + half * np.sin(phi)
            value = bcs_dos(E - eV - s*h1, g1) * bcs_dos(E - s*h2, g2)
            if thermal > 0:
                value = value * (expit(-(E - eV) / thermal)
                                 - expit(-E / thermal))
            total += 0.5 * np.sum(phi_weights * half * np.cos(phi) * value)
    return total / R

full_jump = np.pi * np.sqrt(gap1 * gap2) / (2 * R)
scan = np.arange(300.5, 900.0, 1.0)

def find_jumps(h1, h2, thermal=0.0):
    I = np.array([current(v, gap1, gap2, h1, h2, thermal) for v in scan])
    rise = np.diff(I)
    return (scan[:-1] + 0.5)[rise > 0.2 * full_jump]

def jump_height(at, h1, h2, thermal=0.0):
    return (current(at + 0.01, gap1, gap2, h1, h2, thermal)
            - current(at - 0.01, gap1, gap2, h1, h2, thermal))

cases = {"parallel": (h, h), "one split": (0.0, h), "antiparallel": (h, -h)}
found, heights = {}, {}
for name, (x1, x2) in cases.items():
    predicted = sorted({gap_sum + s * (x2 - x1) for s in (1, -1)})
    found[name] = find_jumps(x1, x2)
    assert len(found[name]) == len(predicted)
    assert np.all(abs(found[name] - predicted) <= 0.501)
    heights[name] = [jump_height(p, x1, x2) for p in predicted]
    assert np.allclose(heights[name], full_jump / len(predicted), rtol=2e-3)

for v in (250.0, 590.0, 605.0, 700.0, 850.0):
    assert abs(current(v, gap1, gap2, h, h)
               - current(v, gap1, gap2, 0, 0)) < 1e-5 * full_jump
# the condition h < gap is needed: at fixed gaps its violation gives current
assert current(300.0, gap1, gap2, 300.0, 300.0) > 1.0

# normal counterelectrode: ordinary split edges at gap2 - h and gap2 + h
for v in (200.0, 260.0, 320.0, 400.0):
    known = sum(0.5 * np.sqrt(max((v - s*h)**2 - gap2**2, 0.0))
                for s in (1, -1)) / R
    assert abs(current(v, 0.0, gap2, 0.0, h) - known) < 1e-5 * full_jump

# finite temperature: threshold fixed, subgap current enhanced
warm_jumps = find_jumps(h, h, kT)
assert len(warm_jumps) == 1 and abs(warm_jumps[0] - gap_sum) <= 0.501
warm_height = jump_height(gap_sum, h, h, kT)
assert abs(warm_height / full_jump - 1) < 3e-3
subgap_0 = current(300.0, gap1, gap2, 0, 0, kT)
subgap_h = current(300.0, gap1, gap2, h, h, kT)
assert abs(subgap_h / subgap_0 / np.cosh(h / kT) - 1) < 2e-3

def warm_gap(gap0):
    def equation(gap):
        def integrand(xi):
            E = np.hypot(xi, gap)
            return (expit(-(E + h) / kT) + expit(-(E - h) / kT)) / E
        return np.log(gap / gap0) + quad(integrand, 0, 60 * kT,
                                         epsabs=1e-12, limit=200)[0]
    return brentq(equation, 0.8 * gap0, gap0, xtol=1e-10)
thermal_shift = gap_sum - warm_gap(gap1) - warm_gap(gap2)

# ---------- orbital depairing in a thin film ----------
thickness, diffusion = 4e-9, 5e-4          # m, m^2/s
depair = (diffusion * (const.e * field_T * thickness)**2
          / (6 * const.hbar) / MICRO_EV)

def reduced_gap(gap0):
    return brentq(lambda g: np.log(g / gap0) + np.pi * depair / (4 * g),
                  0.5 * gap0, gap0)

def spectral_edge(gap):
    return gap * (1 - (depair / gap)**(2 / 3))**1.5

order1, order2 = reduced_gap(gap1), reduced_gap(gap2)
edge1, edge2 = spectral_edge(order1), spectral_edge(order2)
for order, edge in ((order1, edge1), (order2, edge2)):
    best = minimize_scalar(
        lambda u: -u * (order - depair / np.sqrt(1 - u*u)),
        bounds=(0.5, 0.99999), method="bounded", options={"xatol": 1e-10})
    assert abs(-best.fun - edge) < 1e-5

# gap equation on the imaginary axis, gap = 1, depairing strength zeta
zeta = 0.2
def gap_deficit(w):
    u = brentq(lambda x: x - zeta * x / np.sqrt(1 + x*x) - w, w, w + 2*zeta)
    return 1 / np.sqrt(1 + w*w) - 1 / np.sqrt(1 + u*u)
deficit = quad(gap_deficit, 0, np.inf, limit=200)[0]
assert abs(deficit - np.pi * zeta / 4) < 1e-5

# ---------- self-consistent spectra with depairing and spin-orbit ----------
step, damping, spin_orbit = 0.5, 0.1, 10.0
half_points = 1600
energy = step * np.arange(-half_points, half_points + 1)

def spectra(order, zeeman, mixing):
    z = np.array([energy - zeeman, energy + zeeman]) + 1j * damping
    g = 1j * np.ones_like(z)
    f = np.zeros_like(z)
    for _ in range(5000):
        w = z + mixing * g[::-1] + 0.5 * depair * g
        d = order + mixing * f[::-1] - 0.5 * depair * f
        root = np.sqrt(d*d - w*w)
        g_new, f_new = w / root, d / root
        sign = np.where(g_new.imag < 0, -1.0, 1.0)
        g_new, f_new = sign * g_new, sign * f_new
        change = max(abs(g_new - g).max(), abs(f_new - f).max())
        g, f = 0.5 * (g + g_new), 0.5 * (f + f_new)
        if change < 1e-7:
            break
    assert change < 1e-7
    return g.imag

bias_index = np.arange(600, 1561)
bias = step * bias_index
def grid_current(dos1, dos2):
    c = half_points
    return np.array([0.5 * trapezoid(
        dos1[:, c-k:c+1] * dos2[:, c:c+k+1], dx=step, axis=1).sum() / R
        for k in bias_index])

split1, split2 = spectra(order1, h, 0.0), spectra(order2, h, 0.0)
I_split = grid_current(split1, split2)
I_anti = grid_current(split1, split2[::-1])
# without a Zeeman field, spin-orbit scattering must drop out altogether
I_nofield = grid_current(spectra(order1, 0.0, spin_orbit),
                         spectra(order2, 0.0, spin_orbit))
assert abs(I_split - I_nofield).max() < 0.03 * full_jump
I_mixed = grid_current(spectra(order1, h, spin_orbit),
                       spectra(order2, h, spin_orbit))

def conductance_peaks(I):
    span = 8
    slope = (I[span:] - I[:-span]) / (span * step) * R
    middle = bias[span//2:-span//2]
    peaks, _ = find_peaks(slope, prominence=0.2 * slope.max())
    return middle[peaks], middle[np.argmax(slope)]

peaks_par, main_par = conductance_peaks(I_split)
peaks_anti, _ = conductance_peaks(I_anti)
_, main_mixed = conductance_peaks(I_mixed)
assert len(peaks_par) == 1 and len(peaks_anti) == 2
foot_bias = edge1 + edge2 - h
foot_clean = np.interp(foot_bias, bias, I_split)
foot_mixed = np.interp(foot_bias, bias, I_mixed)
deep_mixed = np.interp(edge1 + edge2 - 2*h - 60, bias, I_mixed)
assert foot_mixed > 3 * foot_clean and deep_mixed < 0.3 * foot_mixed

# ---------- barrier transparency and magnetic flux ----------
fermi_k, side_length, barrier = 1.7e10, 10e-6, 1e-9
channels = fermi_k**2 * side_length**2 / (4 * np.pi)
transparency = const.h / (2 * const.e**2 * channels * R * 1e3)
flux_quanta = (field_T * side_length * (thickness + barrier)
               * 2 * const.e / const.h)

def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

show("Gap 1", gap1, "micro-eV", 1)
show("Gap 2", gap2, "micro-eV", 1)
show("Magnetic field", field_T, "T", 1)
show("Temperature", temp_K, "K", 1)
show("Normal resistance", R, "kOhm", 1)
show("Zeeman energy h", h, "micro-eV")
show("Thermal energy kT", kT, "micro-eV")
show("Paramagnetic limit gap2/sqrt(2)", gap2 / np.sqrt(2), "micro-eV")
show("Level model: quasiparticle energy E1", E1, "micro-eV")
show("Level model: quasiparticle energy E2", E2, "micro-eV")
show("Level model: cost to remove spin up from 1", remove_up, "micro-eV")
show("Level model: cost to add spin up to 2", add_up, "micro-eV")
show("Level model: total cost", remove_up + add_up, "micro-eV")
show("Normal counterelectrode, lower edge", gap2 - h, "micro-eV")
show("Normal counterelectrode, upper edge", gap2 + h, "micro-eV")
for name, (x1, x2) in cases.items():
    for p, j in zip(sorted({gap_sum + s*(x2-x1) for s in (1, -1)}),
                    heights[name]):
        print(f"Threshold, {name}: {p:.2f} micro-eV; jump {j:.1f} nA")
show("Jump formula, both spins", full_jump, "nA", 1)
show("Parallel threshold in meV", gap_sum / 1000, "meV", 3)
for degrees in (10, 60):
    w = tunnel_weights(np.radians(degrees))
    print(f"Axes at {degrees} deg: weight at sum {w[1]:.4f}, "
          f"at each side {w[0]:.4f}")
show("Jump at 0.3 K, parallel", warm_height, "nA", 1)
show("Subgap current at 300 micro-eV, h=0", subgap_0, "nA", 5)
show("Subgap current at 300 micro-eV, with h", subgap_h, "nA", 5)
show("Subgap current ratio", subgap_h / subgap_0, "", 3)
show("cosh(h/kT)", np.cosh(h / kT), "", 3)
show("Thermal lowering of gap sum", thermal_shift, "micro-eV", 4)
show("Film thickness", thickness * 1e9, "nm", 1)
show("Diffusion constant", diffusion * 1e4, "cm2/s", 1)
show("Depairing energy", depair, "micro-eV", 3)
show("Depaired order parameter 1", order1, "micro-eV")
show("Depaired order parameter 2", order2, "micro-eV")
show("Depaired spectral gap 1", edge1, "micro-eV")
show("Depaired spectral gap 2", edge2, "micro-eV")
show("Depaired threshold", edge1 + edge2, "micro-eV")
show("Depaired conductance peak, parallel", main_par, "micro-eV", 1)
print("Depaired peaks, antiparallel:",
      ", ".join(f"{p:.1f}" for p in peaks_anti), "micro-eV")
show("Spin-orbit energy", spin_orbit, "micro-eV", 1)
show("Main peak with spin-orbit", main_mixed, "micro-eV", 1)
show("Bias for foot current", foot_bias, "micro-eV")
show("Foot current without spin-orbit", foot_clean, "nA")
show("Foot current with spin-orbit", foot_mixed, "nA")
show("Foot / ideal jump", 100 * foot_mixed / full_jump, "percent")
show("Junction side", side_length * 1e6, "micrometre", 1)
print(f"Mean barrier transparency: {transparency:.1e}")
show("Flux through junction", flux_quanta, "flux quanta", 1)
print("PASS")
```

Printed output:

```
Gap 1: 320.0 micro-eV
Gap 2: 280.0 micro-eV
Magnetic field: 1.0 T
Temperature: 0.3 K
Normal resistance: 1.0 kOhm
Zeeman energy h: 57.88 micro-eV
Thermal energy kT: 25.85 micro-eV
Paramagnetic limit gap2/sqrt(2): 197.99 micro-eV
Level model: quasiparticle energy E1: 353.41 micro-eV
Level model: quasiparticle energy E2: 294.11 micro-eV
Level model: cost to remove spin up from 1: 295.53 micro-eV
Level model: cost to add spin up to 2: 351.99 micro-eV
Level model: total cost: 647.52 micro-eV
Normal counterelectrode, lower edge: 222.12 micro-eV
Normal counterelectrode, upper edge: 337.88 micro-eV
Threshold, parallel: 600.00 micro-eV; jump 470.2 nA
Threshold, one split: 542.12 micro-eV; jump 235.1 nA
Threshold, one split: 657.88 micro-eV; jump 235.1 nA
Threshold, antiparallel: 484.23 micro-eV; jump 235.1 nA
Threshold, antiparallel: 715.77 micro-eV; jump 235.1 nA
Jump formula, both spins: 470.2 nA
Parallel threshold in meV: 0.600 meV
Axes at 10 deg: weight at sum 0.9924, at each side 0.0038
Axes at 60 deg: weight at sum 0.7500, at each side 0.1250
Jump at 0.3 K, parallel: 470.1 nA
Subgap current at 300 micro-eV, h=0: 0.00314 nA
Subgap current at 300 micro-eV, with h: 0.01490 nA
Subgap current ratio: 4.745
cosh(h/kT): 4.745
Thermal lowering of gap sum: 0.0243 micro-eV
Film thickness: 4.0 nm
Diffusion constant: 5.0 cm2/s
Depairing energy: 2.026 micro-eV
Depaired order parameter 1: 318.41 micro-eV
Depaired order parameter 2: 278.40 micro-eV
Depaired spectral gap 1: 302.15 micro-eV
Depaired spectral gap 2: 262.87 micro-eV
Depaired threshold: 565.02 micro-eV
Depaired conductance peak, parallel: 584.5 micro-eV
Depaired peaks, antiparallel: 468.5, 700.0 micro-eV
Spin-orbit energy: 10.0 micro-eV
Main peak with spin-orbit: 589.5 micro-eV
Bias for foot current: 507.14 micro-eV
Foot current without spin-orbit: 0.48 nA
Foot current with spin-orbit: 13.23 nA
Foot / ideal jump: 2.81 percent
Junction side: 10.0 micrometre
Mean barrier transparency: 5.6e-09
Flux through junction: 24.2 flux quanta
PASS
```
